# Diabatic coupling from a Landau-Zener probability for a slow silicon ion

## Problem

A silicon ion implanted into InP has slowed to 1000 eV and runs head-on towards a phosphorus atom. An electron starts on a level of the ion (level 1). At an internuclear distance of 0.150 nm this level crosses a level of the host (level 2). Near the crossing the two energies are linear in distance, and their slopes differ by $F=50$ eV/nm. After a single passage through the crossing, the electron is still on level 1 with probability $P=0.60\pm0.03$.

(a) Estimate the coupling $V$ between the two levels by scaling.
(b) Find the exact relation between $P$ and $V$, and from it $V$ and its uncertainty.
(c) Check the result by direct propagation of the Schrödinger equation.
(d) Decide how far the result can be trusted for a real collision.

The slope, the crossing distance and the probability are round model inputs, not data for InP. The ion follows a prescribed path at constant speed $v$, and the host atom is at rest.

**Conventions.** The levels are diabatic: their character does not change as the ion moves, and they are mixed by a constant matrix element $H_{12}$. Its phase can be absorbed into the amplitude of level 2, so only $V=|H_{12}|$ matters. With $t=0$ at the crossing,

$$E_1-E_2=\alpha t,\qquad |\alpha|=Fv .$$

I take $\alpha>0$; the other sign is treated below. The adiabatic energies, measured from the mean of $E_1$ and $E_2$, are $\pm\sqrt{(\alpha t/2)^2+V^2}$. Their smallest separation is $2V$, at $t=0$. The lower adiabatic state has the character of level 1 before the crossing and of level 2 after it. Staying on the diabatic level therefore means jumping between the adiabatic ones.

## First estimate by scaling

The ion mass is 27.977 u, so

$$v=\sqrt{2E/m}=8.305\times10^4\ \text{m/s}.$$

The slope difference is $8.011\times10^{-9}$ J/m, and the sweep rate is

$$\alpha=Fv=(8.011\times10^{-9})(8.305\times10^{4})=6.653\times10^{-4}\ \text{J/s},$$

or 4.153 eV/fs.

The coupling transfers the electron efficiently only while the relative phase of the two levels is nearly constant. This phase is $\int_0^t\alpha t'\,dt'/\hbar=\alpha t^2/(2\hbar)$. It becomes of order one at the time

$$\tau=\sqrt{\hbar/\alpha}=0.398\ \text{fs},$$

during which the ion travels 0.033 nm. The matching energy is $\hbar/\tau=\sqrt{\hbar\alpha}=\alpha\tau=4.153\times0.3981=1.653$ eV. The natural measure of the coupling is thus

$$g=\frac{V}{\sqrt{\hbar\alpha}}=\frac{V\tau}{\hbar}.$$

Suppose that the coupling acts with constant phase from $-\tau$ to $\tau$ and not at all outside. The amplitude transferred to level 2 is then about $V(2\tau)/\hbar=2g$, and

$$1-P\approx4g^2,\qquad g\approx\tfrac12\sqrt{0.40}=0.316,\qquad V\approx0.316\times1.653\ \text{eV}=0.52\ \text{eV}.$$

Two things are crude here: the sharp time window, and the neglect of the depletion of level 1 during the crossing.

## Exact solution

**Equations of motion.** Multiplying both amplitudes by the same phase factor changes no probability. I use this freedom to make level 2 flat:

$$i\hbar\dot a=\alpha t\,a+Vb,\qquad i\hbar\dot b=Va .$$

With $s=t/\tau$, division by $\hbar/\tau$ gives

$$i a'=s\,a+g\,b,\qquad i b'=g\,a, \tag{1}$$

where the prime is $d/ds$. The initial condition is $|a|\to1$, $b\to0$ as $s\to-\infty$, and the wanted quantity is $P=|a(+\infty)|^2$.

If $\alpha$ is negative, $\tau$ and $g$ are defined with $|\alpha|$ and the first equation has $-s\,a$. Complex conjugation then shows that $(a^*,-b^*)$ obeys (1). The probabilities are the same, so $P$ depends on $|\alpha|$ alone.

**Integral representation.** Equation (1) contains $s$ only to the first power, so a Fourier-type integral turns it into a first-order equation. Write

$$a(s)=\int A(w)\,e^{-iws}\,dw,\qquad b(s)=\int\frac{gA(w)}{w}\,e^{-iws}\,dw ,$$

on a path in the complex $w$ plane that avoids $w=0$. Differentiating $b$ brings down $-iw$, so $ib'=ga$ holds at once. For the first equation we need $s\,a$. Since $s\,e^{-iws}=i\,\dfrac{d}{dw}e^{-iws}$, integration by parts gives

$$s\,a=-i\int A'(w)\,e^{-iws}\,dw ,$$

provided that $A$ vanishes at the ends of the path. The first equation then holds if

$$wA=-iA'+\frac{g^2}{w}A\quad\Rightarrow\quad A'=i\left(w-\frac{g^2}{w}\right)A\quad\Rightarrow\quad A=C\,e^{iw^2/2}\,w^{-ig^2}. \tag{2}$$

Let the path come in from the lower left and leave to the upper right, both at 45 degrees to the real axis. There $w^2\approx i\rho^2$ with real $\rho$, so $|e^{iw^2/2}|\approx e^{-\rho^2/2}$ and the end terms vanish. The power $w^{-ig^2}$ has a branch point at $w=0$. I put its cut along the negative imaginary axis, so that $-\pi/2<\arg w<3\pi/2$, and let the path pass above the origin. The initial condition will confirm this choice. Note that

$$|w^{-ig^2}|=e^{g^2\arg w}.$$

**Early times.** Completing the square gives

$$\frac{iw^2}{2}-iws=\frac{i(w-s)^2}{2}-\frac{is^2}{2}.$$

For $s<0$ move the path to the straight line $w=s+\rho e^{i\pi/4}$. This line meets the imaginary axis at $+i|s|$, above the origin, so no singularity is crossed. On it

$$a(s)=C\,e^{-is^2/2}e^{i\pi/4}\int_{-\infty}^{\infty}e^{-\rho^2/2}\,w^{-ig^2}\,d\rho .$$

The Gaussian restricts $\rho$ to a few units. As $s\to-\infty$, $\arg w\to\pi$ there, and

$$|a(-\infty)|=|C|\sqrt{2\pi}\,e^{\pi g^2}.$$

The integral for $b$ has the extra factor $g/w$. The line keeps a distance $|s|/\sqrt2$ from the origin, so $b$ vanishes as $1/|s|$. The path above the origin thus meets the initial condition.

**Late times.** For $s>0$ the corresponding line meets the imaginary axis at $-is$, below the origin. The path must now follow the line up to the cut, run up the left side of the cut, round the origin, go down the right side, and continue along the line. On the cut $w=-iy$, so $|e^{-iws}|=e^{-ys}$ and $|e^{iw^2/2}|=1$, while $|w^{-ig^2}|$ is bounded. The detour therefore contributes to $a$ at most a constant times $\int_0^\infty e^{-ys}dy=1/s$, which vanishes. (In $b$ the factor $1/w$ makes the same detour contribute a finite amount: this is the transferred amplitude.) The line itself gives the Gaussian integral with $\arg w\to0$:

$$|a(+\infty)|=|C|\sqrt{2\pi}.$$

**Result.** Since $|a(-\infty)|=1$, the squared ratio of the two moduli is

$$P=e^{-2\pi g^2}=\exp\left(-\frac{2\pi V^2}{\hbar|\alpha|}\right),\qquad V=\sqrt{\frac{\hbar|\alpha|\ln(1/P)}{2\pi}} . \tag{3}$$

This is the Landau-Zener formula and its inverse, for $0<P<1$. A fast sweep gives $P\to1$: the electron has no time to change level. A slow sweep gives $P\to0$: it follows the adiabatic state.

**Numbers.** With $\ln(1/0.60)=0.5108$ and $\hbar=1.0546\times10^{-34}$ J s,

$$V=\sqrt{\frac{(1.0546\times10^{-34})(6.653\times10^{-4})(0.5108)}{2\pi}}\ \text{J}=7.55\times10^{-20}\ \text{J}=0.471\ \text{eV}.$$

The smallest adiabatic gap is $2V=0.94$ eV, and $g=0.285$.

**Uncertainty.** Differentiating $\ln P=-2\pi V^2/(\hbar\alpha)$ at fixed $\alpha$ gives

$$\frac{\delta P}{P}=-\frac{4\pi V\,\delta V}{\hbar\alpha}=-2\ln(1/P)\,\frac{\delta V}{V}
\quad\Rightarrow\quad
\left|\frac{\delta V}{V}\right|=\frac{|\delta P|}{2P\ln(1/P)} .$$

Here this is $0.03/(2\times0.60\times0.5108)=4.9\,\%$, so $V=0.47\pm0.02$ eV. For fixed $\delta P$ the relative error is smallest where $P\ln(1/P)$ is largest. Setting its derivative $-\ln P-1$ to zero gives $P=1/e\approx0.37$. Because $V\propto\sqrt{\alpha}$, a small relative error of the sweep rate enters $V$ with half its size.

The ion energy matters for this reason. At 100 keV, with the same $F$ and $V$, the speed and $\alpha$ are ten times larger. The exponent falls to 0.051 and $P$ rises to 0.95. The same $\delta P=0.03$ would then leave $V$ uncertain by about 31 % in the linear estimate, or from $-37$ % to $+28$ % by (3) itself. The length $v\tau$ also grows to 0.105 nm, comparable with the crossing distance, so the picture of an isolated linear crossing is weaker at that energy.

## Comparison of the estimate with the exact result

The scaling estimate, 0.52 eV, is 11 % above the exact 0.47 eV. To separate its two faults, keep the neglect of depletion but treat the phase correctly. Put $a=e^{-is^2/2}\tilde a$ in (1), so that $ib'=g\,e^{-is^2/2}\tilde a$, and set $\tilde a=1$ throughout:

$$|b(+\infty)|^2\approx g^2\left|\int_{-\infty}^{\infty}e^{-is^2/2}ds\right|^2=2\pi g^2 .$$

This is first-order perturbation theory, and it agrees with (3) for $2\pi g^2\ll1$. The sharp window gave 4 in place of $2\pi$, which raises the inferred $V$ by the factor $\sqrt{2\pi/4}=1.25$.

With the correct prefactor, first order gives $g=\sqrt{0.40/2\pi}=0.252$ and $V=0.42$ eV, which is too low by the factor $\sqrt{0.40/0.5108}=0.885$. The reason is that it uses $1-P$ where the exact result has

$$\ln(1/P)=(1-P)+\tfrac12(1-P)^2+\dots$$

The two faults partly cancel: $1.25\times0.885=1.11$. The cancellation is a matter of the chosen $P$. As $P\to0$ both estimates stop at a finite $g$, while the exact $g$ grows without limit.

## Check by direct propagation

The Schrödinger equation was integrated from $-40\tau$ to $+40\tau$ (15.9 fs on either side of the crossing) as a product of short-time evolution operators, without use of (3). With the recovered coupling it returns $P=0.599997$. Conversely, varying $V$ until the propagated probability equals 0.60 gives $V=0.4714$ eV, in agreement with (3).

The ends of the finite window need care. At $|t|=S\tau$ an adiabatic state is a diabatic one with an admixture of amplitude $V/(\alpha S\tau)=g/S$, to leading order. The run above starts and ends on the adiabatic states that tend to level 1. If bare diabatic states are used, each end can change the stay amplitude $\sqrt P$ by up to $(g/S)\sqrt{1-P}$, and hence $P$ by up to $2(g/S)\sqrt{P(1-P)}$. Both ends together give at most

$$\frac{4g}{S}\sqrt{P(1-P)}=\frac{4\times0.2851}{40}\times0.490=0.014 .$$

The run with bare ends gives $P=0.5867$, a deviation of 0.013, within this leading-order bound.

This check confirms the formula for the ideal model, in which the levels stay linear over more than 1 nm on either side. It does not confirm the model for the collision, where the crossing lies at 0.150 nm.

## How far the result holds for a real collision

**Shape of the crossing.** Each of the following changes was propagated alone, with $V=0.471$ eV at the crossing and everything else held fixed. The shift is that of the coupling which (3) would infer from the changed $P$.

- If the level difference bends over as $FL\tanh(x/L)$, with $x$ the distance from the crossing and $L=0.10$ nm, then $P=0.603$ and the shift is $-0.4$ %.
- If the coupling grows inwards exponentially with a decay length of 0.10 nm, then $P=0.618$ and the shift is $-3.0$ %. This run stops at the closest approach, 0.049 nm, where the levels are still mixed, so it gives a size rather than a correction.
- If the ion passes on a straight path with an impact parameter of 0.075 nm, its radial speed at the crossing is 0.866 of $v$. Propagation gives $P=0.553$, and (3) with the radial speed gives 0.554. Someone who assumed a head-on collision would infer a coupling 7.8 % too large. The straight path ignores the core repulsion, which is near 150 eV at 0.075 nm; on the deflected ZBL path the figure is about 8.5 %.

**Speed.** The ZBL universal potential puts the core repulsion at the crossing at 10 eV, against a relative kinetic energy of 525 eV. The slower passage lowers $P$ slightly, so someone who ignored the slowing would infer a coupling 0.5 % too large. The classical thermal speed of the phosphorus atom at 300 K, 284 m/s along the line of approach, corresponds to 0.17 % in $V$.

**Several host levels.** A solid offers a band rather than one level. Let level 1 cross several parallel, initially empty levels with scaled energies $e_k$ and couplings $g_k$, which are not coupled to each other. Then $ib_k'=e_kb_k+g_ka$, the transform of $b_k$ is $g_kA/(w-e_k)$, and (2) becomes

$$A'=i\left(w-\sum_k\frac{g_k^2}{w-e_k}\right)A,\qquad A=C\,e^{iw^2/2}\prod_k(w-e_k)^{-ig_k^2}.$$

With a cut running down from each $e_k$, every factor contributes $e^{-\pi g_k^2}$ to the ratio of late to early amplitude, as before. Hence $P=\exp(-2\pi\sum_kg_k^2)$. Propagation with three levels spread over 4 eV and the same summed squared coupling gives $P=0.60000$. What is recovered is therefore $\sqrt{\sum_kV_k^2}$, and $P$ alone cannot tell how it is shared out.

**The second passage.** In a head-on collision the relative motion reverses and the pair meets the crossing again; since the masses are nearly equal, the ion almost stops and the phosphorus atom recoils. The electron can end on level 1 by staying twice, with an amplitude of modulus $P$, or by leaving and returning, with modulus $1-P$. If the crossings are well separated and the relative phase is averaged over, the interference term drops out:

$$P_2=P^2+(1-P)^2=0.36+0.16=0.52 .$$

For a definite phase the result lies between $(2P-1)^2=0.04$ and 1. Propagation with the turning point about $10\tau$ beyond the crossing, at 16 phases, gives a mean of 0.520 and extremes of 0.042 and 0.999. In the present collision the turning point lies only 0.10 nm, about $3v\tau$, beyond the crossing, so the separation is marginal. A single collision has a definite phase, which on the ZBL path runs through a full period when the crossing distance changes by about 0.027 nm. For the head-on collision with the crossing at 0.150 nm the model gives $P_2\approx0.04$, near the lower limit. The value 0.52 needs a uniform average over the phase at fixed $P$, and an average over collisions need not supply one: head-on collisions between 700 and 1300 eV average to about 0.16, and an area average over impact parameters below 0.15 nm gives about 0.46.

If the given 0.60 were in fact a two-passage average, then $2P^2-2P+0.40=0$ and $P=(1\pm\sqrt{0.20})/2$, that is 0.724 or 0.276. The coupling would be 0.375 eV or 0.748 eV, and the one number could not decide between them.

**The model beside the real case.** Silicon serves as a donor implant in InP, typically at energies of very roughly tens to hundreds of keV. The 1000 eV used here is far below that and describes an ion near the end of its track. The slope of 50 eV/nm is a rough guess for levels pushed together by overlapping atoms, not a calculated value for this pair. The recovered coupling is also not a value for the valence orbitals of this pair. At 0.15 nm the 3s and 3p orbitals of Si and P overlap strongly, and a minimal-basis LDA estimate for SiP$^+$ puts the couplings between orthogonalised atomic orbitals at roughly 3 to 10 eV, with a shift of up to a factor of two between bases. With $V=3$ eV, (3) gives $P\approx10^{-9}$, a fully adiabatic passage, so the picture of two weakly coupled atom-centred levels does not describe those orbitals. In a solid the single-passage probability is not observed directly: it would have to be extracted from a signal that mixes impact parameters and both passages. Of the effects sized here, the second passage is the largest. Mistaking a two-passage average for a single-passage value would shift $V$ by tens of per cent, well beyond the 4.9 % that comes from $\delta P$. Electronic decay, loss of phase coherence and the blocking of transfer by filled host states are left out and have not been sized. The remaining figures are in the numerical output below.

## Computed results

```
ion energy: 1000 eV
Si mass, P mass: 27.977, 30.974 u
slope difference: 50.0 eV/nm
crossing distance: 0.150 nm
given stay probability: 0.60 +- 0.03
ion speed: 8.3051e+04 m/s
slope difference in SI: 8.0109e-09 J/m
sweep rate: 6.6531e-04 J/s
sweep rate: 4.1526 eV/fs
ln(1/P): 0.51083
recovered coupling: 7.5526e-20 J
recovered coupling: 0.4714 eV
smallest adiabatic gap 2V: 0.9428 eV
dimensionless coupling g: 0.2851
time scale tau: 0.3981 fs
path in one tau: 0.0331 nm
relative error of V: 4.89 %
error of V: 0.0231 eV
V at P+error: 0.4483 eV
V at P-error: 0.4945 eV
P of least relative error: 0.3679
half-window of propagation: 40 tau = 15.93 fs
propagated P, adiabatic ends: 0.599997
propagated P, bare diabatic ends: 0.586717
bound on bare-end error: 0.0140
V from root finding on propagation: 0.47139 eV
contour solution, norm at s=-3: 1.00000000
contour against propagation, error: 6.1e-09
P with three host levels over 4 eV: 0.60000
two passes, mean P propagated: 0.5200
two passes, mean P formula: 0.5200
two passes, min and max P: 0.0417, 0.9987
V if given P were a two-pass mean: 0.3751 eV
  or, second solution: 0.7479 eV
bending length of levels: 0.100 nm
P with bent levels: 0.6027
  shift of inferred V: -0.4 %
decay length of coupling: 0.100 nm
P with exponential coupling: 0.6183
  shift of inferred V: -3.0 %
impact parameter: 0.075 nm
radial speed factor at crossing: 0.8660
P at this impact parameter, propagated: 0.5525
P from formula with radial speed: 0.5544
  shift of V inferred head-on: +7.8 %
relative kinetic energy: 525.4 eV
ZBL repulsion at crossing: 10.01 eV
head-on closest approach: 0.0490 nm
shift of V from slowing: -0.48 %
temperature: 300 K
thermal speed of P atom: 283.8 m/s
shift of V from thermal speed: 0.17 %
```
